EFFECTIVE PUMPING SPEED AND PUMP-DOWN OF A THROTTLED SPUTTER CHAMBER: SOLUTION KEY

Question

A sputter chamber is fed with 50 sccm of O₂ and throttled to 0.5 Pa by a perforated plate in front of its pump. Derive (a) the conductance of the plate, (b) the effective pumping speed at the chamber, (c) its upper bounds, (d) the pressure as a function of time, and (e) the mean residence time of the gas. (f) Evaluate the results for this chamber, including its pump-down after the feed is closed.

Premises and conventions

1. The gas is ideal and has one molecular mass m and one constant temperature T everywhere. The chamber has volume V and a uniform pressure p(t).

2. The plate is thin and its holes have total area A. Molecules pass the holes without colliding with each other or with the hole walls (free molecular flow). At each face of the plate the gas has a Maxwell distribution with zero mean velocity. The pressure is p on the chamber side and p_p on the pump side.

3. The pump removes gas at the constant volume flow S, measured at its inlet pressure p_p, and returns none.

4. The space between plate and pump is so small that its gas content is neglected.

5. Gas enters the chamber at a constant rate from the feed and from the walls. The discharge is off, and gas leaves the chamber through the plate alone.

6. The chamber is perfectly mixed: all molecules in it have the same chance of leaving, however long they have been there.

Throughput means kT times the number of molecules passing per unit time, where k is the Boltzmann constant. Its unit is Pa m³/s. Since T is the same everywhere, conservation of molecules is also conservation of throughput.

(a) Conductance of the plate

Let x point from the chamber into a hole. The Maxwell distribution of the velocity component v_x is

f(v_x) = √(m/(2πkT)) exp(−m v_x²/(2kT)).

Molecules with v_x > 0 reach the hole. With number density n, the number arriving per unit area and time is

n ∫₀^∞ v_x f(v_x) dv_x = n √(kT/(2πm)).

The mean speed of the Maxwell distribution is v̄ = √(8kT/(πm)). Because v̄/4 = √(kT/(2πm)), the arrival rate is n v̄/4.

The same argument on the pump side, with number density n_p, gives a return flow n_p v̄/4. The net number passing the plate per unit time is therefore A(v̄/4)(n − n_p). Multiplication by kT, with p = nkT and p_p = n_p kT, gives the net throughput

q = C(p − p_p), with C = A v̄/4.   (1)

C is the conductance. It does not depend on pressure.

(b) Effective pumping speed

By premise 4 no gas accumulates between plate and pump, so the throughput of the plate equals that of the pump:

C(p − p_p) = S p_p.   (2)

Solving for the inlet pressure gives

p_p = C p/(S + C).   (3)

The effective pumping speed is defined as the throughput leaving the chamber divided by the chamber pressure, S_eff = q/p. With q = S p_p and (3),

S_eff = S C/(S + C), or equivalently 1/S_eff = 1/S + 1/C.   (4)

(c) Upper bounds

From (4),

C − S_eff = C²/(S + C) > 0 and S − S_eff = S²/(S + C) > 0.

The effective speed is thus smaller than both the conductance and the speed of the pump. For S → ∞ it tends to C.

The aperture bound also follows without (4). The throughput arriving at an opening of area A from the chamber is p A v̄/4. Molecules that come back can only reduce the net flow, so q ≤ p A v̄/4, and hence

S_eff ≤ A v̄/4.   (5)

For the thin plate C equals A v̄/4, so the conductance bound and the aperture bound coincide.

(d) Pressure as a function of time

The chamber holds N = pV/(kT) molecules. Let Q be the total throughput entering it. The throughput leaving is S_eff p. Conservation of molecules, multiplied by kT, reads

V dp/dt = Q − S_eff p.   (6)

Setting dp/dt = 0 gives the stationary pressure

p_∞ = Q/S_eff.   (7)

Define τ = V/S_eff and u = p − p_∞. Since p_∞ is constant, (6) becomes du/dt = −u/τ. Multiplication by exp(t/τ) and rearrangement give

d/dt [u exp(t/τ)] = (du/dt + u/τ) exp(t/τ) = 0.

The bracket is therefore constant and equal to its value at t = 0, which is p₀ − p_∞ for a starting pressure p₀. Hence

p(t) = Q/S_eff + (p₀ − Q/S_eff) exp(−S_eff t/V).   (8)

If p₀ > p_∞, the second term is positive and decreases steadily to zero. The pressure then falls towards p_∞, which is the ultimate pressure for the gas load Q.

For a target pressure p₁ with p_∞ < p₁ < p₀, solving (8) for the time gives

t₁ = τ ln[(p₀ − p_∞)/(p₁ − p_∞)].   (9)

(e) Mean residence time

In a short time dt the number of molecules finally removed is S_eff p dt/(kT). Division by N = pV/(kT) gives the fraction removed, S_eff dt/V = dt/τ. By premise 6 this is the probability for each molecule to be removed in dt, whatever its age. The probability of still being present a time t after entry is then exp(−t/τ), and the mean residence time is

∫₀^∞ t (1/τ) exp(−t/τ) dt = τ = V/S_eff.   (10)

In the stationary state the ratio of gas content to throughput gives the same time: p_∞V/Q = V/S_eff.

(f) Numerical illustration

Data. The gas temperature is T = 300 K and the mass of O₂ is 31.998 amu. One sccm is taken as 1 cm³ per minute of gas at 101325 Pa and 273.15 K. The following parameters of the model chamber are assumed: volume V = 0.06 m³, pump speed S = 0.6 m³/s, hole diameter 1 mm, molecular collision diameter d = 0.36 nm, and a constant gas load from the walls Q_w = 2 × 10⁻⁵ Pa m³/s. The wall gas is treated as O₂.

Gas load. The feed brings in p_n F/(kT_n) molecules per unit time, where F is the volume flow at the standard pressure p_n and standard temperature T_n. Multiplication by kT gives its throughput at chamber temperature:

Q_f = p_n F T/T_n = 0.09274 Pa m³/s.

Effective speed. The stationary pressure is p = 0.5 Pa and the total load is Q_f + Q_w, so (7) requires

S_eff = (Q_f + Q_w)/p = 0.186 m³/s.

This is below S, as (c) demands.

Throttle. Equation (4) gives the conductance

C = 1/(1/S_eff − 1/S) = 0.269 m³/s.

The mean speed is v̄ = 446 m/s. By (1) the open area must be

A = 4C/v̄ = 24.1 cm².

The pressure at the pump inlet is p_p = (Q_f + Q_w)/S = 0.155 Pa.

Flow regime. For hard spheres the mean free path at the chamber pressure is

λ = kT/(√2 π d² p) = 14.4 mm.

The hole diameter is less than a tenth of λ, which is taken here as the criterion for collisionless passage. Since λ is proportional to 1/p, the criterion stays fulfilled at the lower pressures behind the plate and during pump-down.

Residence time. Equation (10) gives τ = V/S_eff = 0.323 s.

Pump-down. At t = 0 the feed is closed and the plate is left unchanged. The remaining load is Q_w, so the ultimate pressure is

p_∞ = Q_w/S_eff = 1.08 × 10⁻⁴ Pa.

With p₀ = 0.5 Pa, and with t in seconds and p in Pa, (8) becomes

p(t) = 1.08 × 10⁻⁴ + (0.5 − 1.08 × 10⁻⁴) exp(−t/0.323).

By (9) the model chamber reaches p₁ = 0.001 Pa after

t₁ = 2.05 s.